# Heat fluctuations of a dragged bead: limits and scaling

## Model and conventions

A silica bead of radius $R$ is held in water at temperature $T$ by a harmonic trap of stiffness $k$, whose centre moves at constant speed $v$. The model keeps one coordinate, $x$, along the motion. It omits inertia and uses the Stokes friction $\gamma=6\pi\eta R$, with viscosity $\eta$:

$$\gamma\dot x=-k(x-vt)+\xi(t),\qquad \langle\xi(t)\xi(t')\rangle=2\gamma k_BT\,\delta(t-t').$$

The noise $\xi$ is Gaussian with zero mean. The observation window runs from $0$ to $t$ and opens in the steady state.

The trap energy is $U=k(x-vt)^2/2$. The work done on the bead and the heat given to the water are

$$W=-kv\int_0^t (x-vt')\,dt',\qquad Q=W-\Delta U .$$

Negative $Q$ means that the bead has drawn energy from the water. In the steady state the mean trap force balances the drag $\gamma v$ and $\langle\Delta U\rangle=0$, so $\langle Q\rangle=\langle W\rangle=\gamma v^2t$.

## Dimensional analysis

The five quantities $\gamma$, $k$, $v$, $k_BT$ and $t$ contain three independent dimensions, which leaves two dimensionless groups. Define a thermal length, a relaxation time, a thermal speed and the time needed to dissipate $k_BT$:

$$\ell=\sqrt{\frac{k_BT}{k}},\qquad t_r=\frac{\gamma}{k},\qquad v_*=\frac{\ell}{t_r},\qquad t_Q=\frac{k_BT}{\gamma v^2}.$$

We take as the two groups the window length and the drive strength,

$$\tau=\frac{t}{t_r},\qquad w=\nu^2=\frac{t_r}{t_Q},\qquad\text{where } \nu=\frac{v}{v_*}.$$

With $\beta=1/k_BT$, the scaled heat is $q=\beta Q$. Its mean is $m=w\tau=t/t_Q$, which does not depend on the stiffness. Let $P(q)$ be the probability density and $p=q/m=Q/\langle Q\rangle$. The odds of releasing a given heat against absorbing it are measured by

$$f_\tau(p)=\frac1m\ln\frac{P(mp)}{P(-mp)} .$$

This function is odd in $p$, so we state its values for $p>0$.

## The distribution for any window

In the time $s=t'/t_r$, the variable $z=(x-vt')/\ell+\nu$ is a stationary Gaussian process with zero mean and covariance $e^{-|s-s'|}$. Introduce

$$A=\int_0^\tau z\,ds,\qquad S=z(\tau)+z(0),\qquad D=z(\tau)-z(0).$$

Then $\beta W=m-\nu A$ and $\beta\Delta U=D(S-2\nu)/2$. We abbreviate

$$a=e^{-\tau},\qquad b=\frac{1-a}{1+a},\qquad c=1-a^2,\qquad n=w(\tau-2b).$$

The covariance of $z$ gives the variances $2(\tau-1+a)$ for $A$, $2(1+a)$ for $S$ and $2(1-a)$ for $D$. The covariance of $A$ and $S$ is $2(1-a)$, and $D$ is independent of both.

The work is therefore Gaussian. The counterpart of $f_\tau$ for work is $p\,\tau/(\tau-1+a)$, with $p=W/\langle W\rangle$, and it tends to $p$ at every $p$.

For the heat, write $A=bS+B$, where $B$ is independent of $S$ and $D$ and has variance $2(\tau-2b)$. With $Y=D+2\nu b$,

$$q=n-\nu B-\tfrac12(S-2\nu)\,Y .$$

At fixed $Y$ this is Gaussian. Writing $\mathcal N(y;\mu,\sigma^2)$ for the normal density, we obtain

$$P(q)=\int_{-\infty}^{\infty}\mathcal N\big(Y;\,2\nu b,\,2(1-a)\big)\;\mathcal N\big(q;\,n+\nu Y,\,2n+\tfrac12(1+a)Y^2\big)\,dY. \tag{1}$$

The generating function $G(\lambda)=\langle e^{-\lambda q}\rangle$ follows from two Gaussian integrals, over $q$ and then over $Y$. The second converges for $c\lambda^2<1$ and gives

$$G(\lambda)=\frac{1}{\sqrt{1-c\lambda^2}}\exp\left\{-w\lambda(1-\lambda)\left[\tau+\frac{2(1-a)^2\lambda^2}{1-c\lambda^2}\right]\right\}. \tag{2}$$

The square root has branch points at $\lambda=\pm c^{-1/2}$, and the exponent has poles there. The density is recovered along a vertical line between them:

$$P(q)=\frac{1}{2\pi i}\int e^{\lambda q}\,G(\lambda)\,d\lambda. \tag{3}$$

The cumulants $\kappa_j$ are $(-1)^j$ times the derivatives of $\ln G$ at zero:

$$\kappa_1=m,\qquad \kappa_2=2m+c,\qquad \kappa_3=12w(1-a)^2,\qquad \kappa_4=48w(1-a)^2+6c^2 .$$

The variance has a driven part $2m$ and a part $c$ that survives in a trap at rest. They are equal at $w=1$ for short windows and at $m=1/2$ for long ones.

## Short windows

Expanding the cumulants for $\tau\ll1$ at fixed $w$ gives the variance and the excess kurtosis:

$$\kappa_2=2(1+w)\tau-2\tau^2+O(\tau^3),\qquad \frac{\kappa_4}{\kappa_2^2}=\frac{6(1+2w)}{(1+w)^2}-\frac{12w^2}{(1+w)^3}\,\tau+O(\tau^2).$$

The standard deviation scales as $\tau^{1/2}$ and the mean as $\tau$, so fluctuations dominate as the window shrinks. The excess kurtosis, which is zero for a Gaussian, passes from $6$ at $w\ll1$ to $12/w$ at $w\gg1$.

## Weak and strong drive

**Weak drive.** For $w\to0$ at fixed $\tau$, equation (2) becomes

$$G=\frac{1}{\sqrt{1-c\lambda^2}}\left\{1-w\lambda(1-\lambda)\left[\tau-2b+\frac{2b}{1-c\lambda^2}\right]+O(w^2)\right\}.$$

Let $r=|q|/\sqrt c$, and let $K_0$ and $K_1$ be modified Bessel functions. The inverse transform of $(1-c\lambda^2)^{-1/2}$ is $K_0(r)/(\pi\sqrt c)$, the symmetric density of the trap at rest. That of $(1-c\lambda^2)^{-3/2}$ is $rK_1(r)/(\pi\sqrt c)$.

A factor $\lambda$ in (3) acts as $d/dq$, and the terms odd in $\lambda$ give the odd part of $P$. Using $K_0'=-K_1$ and $(rK_1)'=-rK_0$, we find at fixed $q>0$

$$\ln\frac{P(q)}{P(-q)}=\frac{2w}{\sqrt c}\left[(\tau-2b)\frac{K_1(r)}{K_0(r)}+2br\right]+O(w^2).$$

The asymmetry thus starts at order $v^2$.

**Strong drive.** Since $\ln G$ is linear in $w$, the ratios $\kappa_j/\kappa_2^{j/2}$ with $j\ge3$ vanish as $w\to\infty$ at fixed $\tau$. The centre of the distribution becomes Gaussian, with leading corrections

$$\frac{\kappa_3}{\kappa_2^{3/2}}\simeq\frac{3\sqrt2\,(1-a)^2}{\tau^{3/2}\,w^{1/2}},\qquad \frac{\kappa_4}{\kappa_2^2}\simeq\frac{12(1-a)^2}{\tau^2\,w}.$$

## Long windows: the extended fluctuation theorem

Now let $\tau\to\infty$ at fixed $w>0$ and fixed $p$. The contours used below stay a power of $1/\tau$ away from $\lambda=\pm1$, so setting $a=0$ costs a relative error of $e^{-\tau}$ times a power of $\tau$. Equation (2) reduces to

$$G=e^{-m\lambda(1-\lambda)}g(\lambda),\qquad g(\lambda)=\frac{1}{\sqrt{1-\lambda^2}}\exp\left(-\frac{2w\lambda^3}{1+\lambda}\right).$$

At $\lambda=+1$ there is an inverse square-root branch point. At $\lambda=-1$ the branch point is joined by an essential singularity.

The large part of the exponent in (3) is $m[\lambda p-\lambda(1-\lambda)]$, with a saddle point at $\lambda_*=(1-p)/2$. The saddle reaches $+1$ at $p=-1$ and $-1$ at $p=3$, which divides the distribution into three zones.

**Centre, $-1<p<3$.** The contour passes through the saddle, and the Gaussian integral gives

$$P\simeq\frac{g(\lambda_*)}{\sqrt{4\pi m}}\;e^{-m(p-1)^2/4}. \tag{4}$$

**Absorption tail, $p<-1$.** Put $\lambda=1-\epsilon$ and $h_-=|q|-m$. The exponent is $q+\epsilon h_-+m\epsilon^2$, and $g\simeq e^{-w}(2\epsilon)^{-1/2}$. The region $|\epsilon|\sim1/m$ dominates, and there $m\epsilon^2$ tends to zero. The inverse Laplace transform of $\epsilon^{-1/2}$ is $(\pi h_-)^{-1/2}$, so

$$P\simeq\frac{e^{-|q|-w}}{\sqrt{2\pi h_-}}. \tag{5}$$

**Release tail, $p>3$.** Put $\lambda=-1+\epsilon$ and $h_+=q-3m$. The prefactor is $(2\epsilon)^{-1/2}$ and the exponent is

$$2m-q-6w+\epsilon h_++\frac{2w}{\epsilon}+m\epsilon^2+O(\epsilon). \tag{6}$$

The terms $\epsilon h_++2w/\epsilon$ have a saddle at $\epsilon_0=\sqrt{2w/h_+}$, with value $\sqrt{8wh_+}$ and second derivative $2h_+/\epsilon_0$. At that point $m\epsilon_0^2=2w/(p-3)$. Hence

$$P\simeq\frac{1}{\sqrt{8\pi h_+}}\exp\left[2m-q+\sqrt{8wh_+}-6w+\frac{2w}{p-3}\right]. \tag{7}$$

The decay rate $I(p)=-\lim m^{-1}\ln P(mp)$ is therefore $-p$ in the absorption tail, $(p-1)^2/4$ in the centre and $p-2$ in the release tail. Forming $I(-p)-I(p)$ gives the **van Zon–Cohen extended heat fluctuation theorem**:

$$f(p)=\lim_{\tau\to\infty}f_\tau(p)=\begin{cases}p, & 0<p\le1,\\[2pt] p-\dfrac{(p-1)^2}{4}, & 1\le p\le3,\\[6pt] 2, & p\ge3.\end{cases} \tag{8}$$

Both $f$ and its slope are continuous. Heat obeys the same limiting relation as work up to $p=1$. Beyond $p=3$ the odds are $e^{2m}$ to exponential order, whatever the value of $p$. The difference between heat and work comes from $\Delta U$: its variance stays bounded, but it produces the singularities in (2) and hence the exponential tails.

## Leading corrections

Dividing (4) or (7) at $+p$ by (4) or (5) at $-p$ gives, through order $1/m$ at fixed $w$ and $p$,

$$f_\tau(p)\simeq f(p)+\begin{cases}C_1/m, & 0<p<1,\\ C_2/m, & 1<p<3,\\ \sqrt{8(p-3)/\tau}+C_3/m, & p>3,\end{cases} \tag{9}$$

with

$$C_1=\frac{8wp}{9-p^2}+\frac12\ln\frac{(1-p)(3+p)}{(1+p)(3-p)},$$

$$C_2=w+\frac{w(p-1)^3}{2(3-p)}+\frac12\ln\frac{2(p-1)}{(1+p)(3-p)},$$

$$C_3=\frac{2w}{p-3}-5w+\frac12\ln\frac{p-1}{4(p-3)}.$$

After division by $m$, the terms containing $w$ scale as $t_r/t$ and the logarithms as $t_Q/t$. Making both kinds small requires $t\gg\max(t_r,t_Q)$. Below $v=v_*$ the longer time is $t_Q$. Above it the longer time is $t_r$, which faster dragging does not shorten.

## Crossovers in $p$

**Small $p$.** Expanding $C_1$ gives the slope at the origin,

$$f_\tau'(0)\simeq1+\frac{8w-6}{9m}.$$

The slope approaches one from below for $w<3/4$ and from above for $w>3/4$.

**Near $p=1$.** The saddle for $-p$ lies at a distance $|1-p|/2$ from the branch point, and its width along the contour is $(2m)^{-1/2}$. These are equal at $|p-1|=\sqrt{2/m}$, which sets the width of the first crossover.

**Near $p=3$.** The saddle condition for (6) is $m(p-3)+2m\epsilon=2w/\epsilon^2$. At $p=3$ its solution is $\epsilon=\tau^{-1/3}$, where $2w/\epsilon+m\epsilon^2=3w\tau^{1/3}$. We take $w\tau^{1/3}\gg1$, so that this exponent is large and the saddle dominates. The leading correction is then $f_\tau(3)-2\simeq3\tau^{-2/3}$. The first term of the condition matches the others at $|p-3|=2\tau^{-1/3}$, the width of the second crossover.

**On the plateau.** The square-root term in (9) falls below a fraction $\delta$ of the limit $2$ when

$$t>\frac{2(p-3)}{\delta^2}\,t_r. \tag{10}$$

It equals the limit itself at $p-3=\tau/2$, which marks the end of the plateau in order of magnitude.

**Large $p$ at fixed $\tau$.** For $|q|\to\infty$ the exponent in (1) is dominated by

$$-\frac{Y^2}{4(1-a)}-\frac{q^2}{(1+a)Y^2},$$

with peaks at $Y=\pm Y_0$, where $Y_0^2=2\sqrt b\,|q|$. At the higher peak, the terms linear in $\nu$ add $\nu Y_0(b^{-1/2}\pm1)/(1+a)$, with the sign of $q$. The difference between the two signs gives

$$f_\tau(p)=\frac{b^{1/4}}{1+a}\sqrt{\frac{8p}{\tau}}+O(1).$$

At any finite window $f_\tau$ grows without bound, so the limits $p\to\infty$ and $\tau\to\infty$ do not commute.

## Numbers for the bead

The assumed model parameters are a radius of 1 µm, a viscosity of 0.001 Pa s and a stiffness of 1.0 × 10⁻⁶ N/m. The temperature is 300 K and the speed is 2 µm/s. All results below belong to this model.

| Quantity | Scaling | Value |
|---|---|---|
| Friction $\gamma$ | $\eta R$ | 1.88 × 10⁻⁸ kg/s |
| Thermal length $\ell$ | $(T/k)^{1/2}$ | 64.4 nm |
| Relaxation time $t_r$ | $\eta R/k$ | 18.8 ms |
| Thermal speed $v_*$ | $k^{1/2}T^{1/2}/(\eta R)$ | 3.41 µm/s |
| Dissipation time $t_Q$ | $T/(\eta Rv^2)$ | 54.9 ms |
| Drive $w$ | $(\eta Rv)^2k^{-1}T^{-1}$ | 0.343 |

Here $w<3/4$, so $t_Q$ is the longer time and the slope at the origin approaches one from below. The slope correction changes sign at a speed of 2.96 µm/s. At the given speed and stiffness, the crossover $w=1$ lies at a radius of 1.71 µm.

A window of 1 s has $\tau$ = 53.1 and $m$ = 18.2. The asymptotic formulas give crossover widths of 0.33 at $p=1$ and 0.53 at $p=3$. A window of 100 s narrows them to 0.033 and 0.11. The next table compares the expansion (9) with $f_\tau$ from numerical integration of (1).

| $p$ | Limit (8) | (9), 1 s | (1), 1 s | (9), 100 s | (1), 100 s |
|---|---|---|---|---|---|
| 1/2 | 1/2 | 0.4877 | 0.4910 | 0.49988 | 0.49988 |
| 2 | 7/4 | 1.7671 | 1.7584 | 1.75017 | 1.75017 |
| 4 | 2 | 2.3239 | 2.3267 | 2.03819 | 2.03819 |

In both windows the plateau point $p=4$ lies farthest from its limit. By (10), bringing its square-root correction below 1% of the plateau value takes a window of 377 s, independent of the speed.

Integrating (1) over $q$ for the 1 s window gives a probability of 0.0014 that the heat is negative. The probability of $Q<-\langle Q\rangle$, the range in which (8) departs from $f=p$, is 1.4 × 10⁻⁹. That corresponds to one such window in 7.2 × 10⁸ s of recording on average. Because $I(-1)=1$, this probability falls as $e^{-t/t_Q}$ to exponential order, while the corrections in (9) fall as $t^{-1}$ or $t^{-1/2}$.